# Binding energy of a shallow disc well, compared with a sphere: test program

```python
"""
Result under test: a disc well (depth V, radius a, mass m) in two dimensions
always binds, and for small v = m V a^2 / hbar^2 its binding energy is
  E_b = (2 hbar^2/(m a^2)) exp(1/2 - 2 gamma) exp(-2/v) (1 + v/24 + ...),
whereas a spherical well binds only for v > pi^2/8.
Symbols: x = k a (inside wave number), y = kappa a (outside decay constant),
x^2 + y^2 = 2 v, E_b = hbar^2 y^2/(2 m a^2), gamma = Euler's constant.
Lengths are in nm and energies in eV unless a label says otherwise.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh_tridiagonal, eigh
from scipy.optimize import brentq
from scipy.special import j0, j1, k0, kve, ive, jn_zeros

GAMMA = float(np.euler_gamma)
FIRST_ZERO = float(jn_zeros(0, 1)[0])


# ---------- formulas derived from Bessel matching ----------
def slope_inside(x):
    return x * j1(x) / j0(x)


def slope_outside(y):
    return y * kve(1, y) / kve(0, y)


def disc_root(v):
    """Ground-state y of the disc from the matching condition."""
    s = math.sqrt(2 * v)
    low = -1 / v - 2
    if s > FIRST_ZERO:
        low = 0.5 * math.log(s * s - FIRST_ZERO**2) + 1e-9

    def mismatch(log_y):
        y = math.exp(log_y)
        return slope_inside(math.sqrt(2 * v - y * y)) - slope_outside(y)
    return math.exp(brentq(mismatch, low, math.log(0.9999 * s), xtol=1e-12))


def log_y_closed(v):
    s = math.sqrt(2 * v)
    return math.log(2) - GAMMA - j0(s) / (s * j1(s))


def scaled_asymptotic(v):
    """Leading E_b in units hbar^2/(m a^2)."""
    return 2 * math.exp(0.5 - 2 * GAMMA - 2 / v)


# ---------- independent road 1: Riccati integration in ln r ----------
def integrate_slope(q, dim, t_start, t_end, g_start):
    """g = r R'/R for R'' + (dim-1) R'/r = q R, with r in units of a."""
    def rhs(t, g):
        return [q * math.exp(2 * t) - (dim - 2) * g[0] - g[0]**2]
    sol = solve_ivp(rhs, (t_start, t_end), [g_start], method="DOP853",
                    rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


def ode_root(v, dim):
    t0 = math.log(1e-4)

    def mismatch(log_y):
        y2 = math.exp(2 * log_y)
        x2 = 2 * v - y2
        inner = integrate_slope(-x2, dim, t0, 0.0, -x2 * 1e-8 / dim)
        outer = integrate_slope(y2, dim, math.log(15) - log_y, 0.0,
                                -(15 + (dim - 1) / 2))
        return inner - outer
    low = -1 / v - 2 if dim == 2 else math.log(1e-4)
    return math.exp(brentq(mismatch, low, math.log(0.99 * math.sqrt(2 * v)),
                           xtol=1e-11))


# ---------- independent road 2: finite-volume diagonalization ----------
def radial_levels(v, dim, edge, free_edge=False, cells=50):
    """Two lowest zero-angular-momentum levels, unit hbar^2/(2 m a^2)."""
    n = int(round(edge * cells))
    h = 1 / cells
    faces = np.arange(n + 1) * h
    volume = (faces[1:]**dim - faces[:-1]**dim) / (dim * h)
    flux = faces**(dim - 1) / h**2
    off = -flux[1:-1] / np.sqrt(volume[1:] * volume[:-1])
    flux[-1] *= 0 if free_edge else 2
    centre = (np.arange(n) + 0.5) * h
    diag = (flux[:-1] + flux[1:]) / volume - 2 * v * (centre < 1)
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select="i", select_range=(0, 1))


# ---------- tests of the disc result ----------
step = 1e-5
for x in (0.3, 1.0, 2.0):
    numeric = (slope_inside(x + step) - slope_inside(x - step)) / (2 * step)
    assert abs(numeric / (x * (1 + (j1(x) / j0(x))**2)) - 1) < 1e-6
for y in (0.05, 0.5, 3.0):
    numeric = (slope_outside(y + step) - slope_outside(y - step)) / (2 * step)
    ratio = kve(1, y) / kve(0, y)
    assert abs(numeric / (y * (ratio**2 - 1)) - 1) < 1e-5
grid = np.logspace(-6, 2, 200)
assert np.all(kve(1, grid) > kve(0, grid))

v_list = (0.05, 0.1, 0.2, 0.4)
y_ode = {v: ode_root(v, 2) for v in v_list}
for v in v_list:
    assert abs(math.log(disc_root(v) / y_ode[v])) < 2e-6
for v in (0.05, 0.1):   # remaining terms are exponentially small here
    assert abs(log_y_closed(v) - math.log(y_ode[v])) < 2e-6
exponent = 2 * math.log(y_ode[0.05] / y_ode[0.1]) / (1 / 0.05 - 1 / 0.1)
assert abs(exponent + 2) < 1e-3
correction = math.log(y_ode[0.1]**2 / 2 / scaled_asymptotic(0.1)) / 0.1
assert abs(correction - 1 / 24) < 0.002
deep = radial_levels(10.0, 2, 10)[0]      # s beyond the first zero of J0
assert abs(-deep / disc_root(10.0)**2 - 1) < 5e-3

# ---------- tests of the sphere ----------
v_crit = math.pi**2 / 8
assert radial_levels(1.20, 3, 100)[0] > 0 > radial_levels(1.27, 3, 100)[0]
defects = [ode_root(v_crit + e, 3) / e - 1 for e in (0.02, 0.01)]
assert abs(defects[0]) < 0.01 and abs(defects[1] / defects[0] - 0.5) < 0.05

# ---------- worked example: monolayer island in a GaAs quantum well ----------
HB2_ME = const.hbar**2 / (const.m_e * const.e) * 1e18      # eV nm^2
mass, depth, radius = 0.067, 0.005, 10.0


def strength(V, m=mass):
    return m * V * radius**2 / HB2_ME


def binding(V, m=mass):
    return HB2_ME / (2 * m * radius**2) * disc_root(strength(V, m))**2


unit = HB2_ME / (mass * radius**2)
v_ex = strength(depth)
y_ex = disc_root(v_ex)
x_ex = math.sqrt(2 * v_ex - y_ex**2)
E_b = binding(depth)
E_asym = unit * scaled_asymptotic(v_ex)
E_closed = unit / 2 * math.exp(2 * log_y_closed(v_ex))
levels = radial_levels(v_ex, 2, 100)
E_grid = -levels[0] * unit / 2
assert abs(E_grid / E_b - 1) < 5e-3 and levels[1] > 0
assert radial_levels(v_ex, 3, 100)[0] > 0      # equal sphere does not bind
tail = radius / y_ex

in2, out2 = (j1(x_ex) / j0(x_ex))**2, (kve(1, y_ex) / kve(0, y_ex))**2
P_in = (1 + in2) / (in2 + out2)
w_in = quad(lambda r: r * (j0(x_ex * r) / j0(x_ex))**2, 0, 1)[0]
w_out = quad(lambda r: r * (k0(y_ex * r) / k0(y_ex))**2, 1, 30 / y_ex,
             limit=300)[0]
assert abs(w_in / (w_in + w_out) - P_in) < 1e-6

# ---------- neglected vertical motion: full model by mode matching ----------
monolayer, n_well, n_side, per_layer, barrier = 0.283, 17, 30, 6, 0.23
hz = monolayer / per_layer
nz = (n_well + 2 * n_side) * per_layer
hop = HB2_ME / (2 * mass * hz**2)
start, stop = n_side * per_layer, (n_side + n_well) * per_layer
U_out = np.full(nz, barrier)
U_out[start:stop] = 0
U_in = U_out.copy()
U_in[stop:stop + per_layer] = 0               # one more monolayer of well
e_out, f_out = eigh_tridiagonal(2 * hop + U_out, np.full(nz - 1, -hop))
e_in, f_in = eigh_tridiagonal(2 * hop + U_in, np.full(nz - 1, -hop))
width = n_well * monolayer


def well_condition(E):
    k = math.sqrt(2 * mass * E / HB2_ME)
    return k * math.tan(k * width / 2) - math.sqrt(
        2 * mass * (barrier - E) / HB2_ME)


E_well = brentq(well_condition, 0.01, 0.15)
assert abs(e_out[0] / E_well - 1) < 2e-3
V_local = e_out[0] - e_in[0]
V_frozen = barrier * np.sum(f_out[stop:stop + per_layer, 0]**2)
assert V_frozen < depth < V_local
overlap = f_out.T @ f_in


def lowest_mismatch(Eb):
    """Zero when inner and outer modes join smoothly at the island edge."""
    E = e_out[0] - Eb
    q_in = np.sqrt(2 * mass * np.abs(e_in - E) / HB2_ME)
    q_out = np.sqrt(2 * mass * (e_out - E) / HB2_ME)
    z_in, z_out = q_in * radius, q_out * radius
    inner = q_in * ive(1, z_in) / ive(0, z_in)
    open_modes = e_in < E
    z_open = z_in[open_modes]
    inner[open_modes] = -q_in[open_modes] * j1(z_open) / j0(z_open)
    outer = q_out * kve(1, z_out) / kve(0, z_out)
    matrix = (overlap * inner) @ overlap.T + np.diag(outer)
    return eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]


E_low, E_high = binding(V_frozen), binding(V_local)
assert lowest_mismatch(E_low) < 0 < lowest_mismatch(E_high)
E_full = brentq(lowest_mismatch, E_low, E_high, xtol=1e-10)

# ---------- other neglected effects ----------
gap, mass_barrier = 1.5, 0.092
m_nonpar = mass * (1 + 2 * E_well / gap)
P_barrier = 1 - np.sum(f_out[start:stop, 0]**2)
m_mixed = 1 / ((1 - P_barrier) / mass + P_barrier / mass_barrier)
cell_radius = 50.0
E_cell = -radial_levels(v_ex, 2, cell_radius / radius, True)[0] * unit / 2
kT4 = const.k * 4 / const.e
field = E_b / tail * 1e7                     # V/nm to V/cm

# ---------- printed numbers ----------
print("Scaled binding energy, unit hbar^2/(m a^2):")
for v in v_list:
    exact = y_ode[v]**2 / 2
    print(f" v={v:4.2f}: integrated {exact:.5e}, leading formula "
          f"{scaled_asymptotic(v):.5e}, ratio {exact/scaled_asymptotic(v):.5f}")
print(f"Measured coefficient of 1/v in ln E_b: {exponent:.5f}")
print(f"Prefactor 2 exp(1/2-2 gamma): {2*math.exp(0.5-2*GAMMA):.5f}")
print(f"Measured linear correction: {correction:.5f} (1/24 = {1/24:.5f})")
print(f"Sphere threshold v_c = pi^2/8: {v_crit:.5f}")
print(f"Sphere, y/(v-v_c) at v-v_c = 0.02, 0.01: "
      f"{1+defects[0]:.5f}, {1+defects[1]:.5f}")
print("Example: island in a GaAs quantum well")
print(f" mass {mass} m_e, depth {depth*1e3:.1f} meV, radius {radius:.1f} nm")
print(f" hbar^2/m_e = {HB2_ME:.6f} eV nm^2")
print(f" hbar^2/(m a^2) = {unit*1e3:.4f} meV")
print(f" v = {v_ex:.5f}, exp(-2/v) = {math.exp(-2/v_ex):.5e}")
print(f" x = {x_ex:.5f}, y = {y_ex:.5f}")
print(f" E_b from matching = {E_b*1e3:.5f} meV = {E_b:.4e} eV")
print(f" E_b from grid diagonalization = {E_grid*1e3:.5f} meV")
print(f" E_b leading formula = {E_asym*1e3:.5f} meV")
print(f" E_b closed Bessel formula = {E_closed*1e3:.5f} meV")
print(f" tail length 1/kappa = {tail:.2f} nm")
print(f" probability inside disc = {P_in:.4f}")
for factor in (0.5, 2.0):
    print(f" E_b at depth {factor*depth*1e3:.1f} meV = "
          f"{binding(factor*depth)*1e3:.5f} meV")
print(f" sphere of same radius: critical depth = {v_crit*unit*1e3:.3f} meV")
print(f" sphere of same depth: critical radius = "
      f"{radius*math.sqrt(v_crit/v_ex):.3f} nm")
print("Neglected effects")
print(f" well: {n_well} monolayers of {monolayer} nm = {width:.3f} nm, "
      f"barrier {barrier} eV")
print(f" vertical level in well = {E_well*1e3:.2f} meV")
print(f" depth, frozen vertical wave = {V_frozen*1e3:.3f} meV")
print(f" depth, local vertical level = {V_local*1e3:.3f} meV")
print(f" E_b lower bound (frozen) = {E_low*1e3:.5f} meV")
print(f" E_b full three-dimensional model = {E_full*1e3:.5f} meV")
print(f" E_b upper bound (local level) = {E_high*1e3:.5f} meV")
print(f" nonparabolic mass (gap {gap} eV) = {m_nonpar:.4f} m_e, "
      f"E_b = {binding(depth, m_nonpar)*1e3:.5f} meV")
print(f" probability in barrier = {P_barrier:.4f}, "
      f"barrier mass = {mass_barrier} m_e")
print(f" barrier-mixed mass = {m_mixed:.4f} m_e, "
      f"E_b = {binding(depth, m_mixed)*1e3:.5f} meV")
print(f" level below barrier plane, cell radius {cell_radius:.0f} nm = "
      f"{E_cell*1e3:.5f} meV")
print(f" kT at 4 K = {kT4*1e3:.4f} meV, kT/E_b = {kT4/E_b:.3f}")
print(f" temperature where kT = E_b: {E_b*const.e/const.k:.3f} K")
print(f" field with drop E_b over the tail = {field:.2f} V/cm")
print("ALL CHECKS PASSED")
```

It prints:

```
Scaled binding energy, unit hbar^2/(m a^2):
 v=0.05: integrated 4.42533e-18, leading formula 4.41606e-18, ratio 1.00210
 v=0.10: integrated 2.15158e-09, leading formula 2.14252e-09, ratio 1.00423
 v=0.20: integrated 4.76096e-05, leading formula 4.71921e-05, ratio 1.00885
 v=0.40: integrated 7.28421e-03, leading formula 7.00393e-03, ratio 1.04002
Measured coefficient of 1/v in ln E_b: -2.00021
Prefactor 2 exp(1/2-2 gamma): 1.03948
Measured linear correction: 0.04219 (1/24 = 0.04167)
Sphere threshold v_c = pi^2/8: 1.23370
Sphere, y/(v-v_c) at v-v_c = 0.02, 0.01: 0.99411, 0.99704
Example: island in a GaAs quantum well
 mass 0.067 m_e, depth 5.0 meV, radius 10.0 nm
 hbar^2/m_e = 0.076200 eV nm^2
 hbar^2/(m a^2) = 11.3731 meV
 v = 0.43963, exp(-2/v) = 1.05753e-02
 x = 0.92527, y = 0.15212
 E_b from matching = 0.13159 meV = 1.3159e-04 eV
 E_b from grid diagonalization = 0.13162 meV
 E_b leading formula = 0.12502 meV
 E_b closed Bessel formula = 0.12747 meV
 tail length 1/kappa = 65.74 nm
 probability inside disc = 0.1235
 E_b at depth 2.5 meV = 0.00134 meV
 E_b at depth 10.0 meV = 1.57048 meV
 sphere of same radius: critical depth = 14.031 meV
 sphere of same depth: critical radius = 16.752 nm
Neglected effects
 well: 17 monolayers of 0.283 nm = 4.811 nm, barrier 0.23 eV
 vertical level in well = 83.73 meV
 depth, frozen vertical wave = 4.706 meV
 depth, local vertical level = 5.182 meV
 E_b lower bound (frozen) = 0.09823 meV
 E_b full three-dimensional model = 0.14857 meV
 E_b upper bound (local level) = 0.15522 meV
 nonparabolic mass (gap 1.5 eV) = 0.0745 m_e, E_b = 0.19018 meV
 probability in barrier = 0.1636, barrier mass = 0.092 m_e
 barrier-mixed mass = 0.0701 m_e, E_b = 0.15498 meV
 level below barrier plane, cell radius 50 nm = 0.37288 meV
 kT at 4 K = 0.3447 meV, kT/E_b = 2.619
 temperature where kT = E_b: 1.527 K
 field with drop E_b over the tail = 20.02 V/cm
ALL CHECKS PASSED
```
